# Why CHx Adsorption Energies Scale with Slopes 3/4, 1/2 and 1/4: a program that tests the result

```python
"""
Result under test: E(AHx) = gamma*E(A) + xi over a series of metals, with
gamma = (x_max - x)/x_max, so 3/4, 1/2, 1/4 for CH, CH2, CH3.
x_max: valence of A; s = x_max - x: valence left for the surface.
Each free valence is a filled bond orbital at energy eps_a (Fermi energy 0),
with summed squared coupling w to a semi-elliptic d band.
Energies in eV, lengths in angstrom, squared couplings in eV^2.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from pyscf import gto, scf

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
X_MAX = 4
NAMES = ["C", "CH", "CH2", "CH3"]
gamma = np.array([(X_MAX - x) / X_MAX for x in range(4)])

# ---------- bond orders in real molecules ----------
CH, CC, XH = 1.1, {3: 1.5, 2: 1.3, 1: 1.2}, 1.0
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def hydride(symbol, count, length):
    return [(symbol, (0., 0., 0.))] + [
        ("H", tuple(length * v)) for v in TETRA[:count]]


def carbon_pair(x):
    """H_x C - C H_x with ideal tetrahedral, trigonal or linear angles."""
    half = CC[x] / 2
    cosine = {3: 1 / 3, 2: 1 / 2, 1: 1.0}[x]
    radial = CH * np.sqrt(1 - cosine**2)
    atoms = [("C", (0., 0., half)), ("C", (0., 0., -half))]
    for side in (1, -1):
        offset = np.pi / 3 if (x == 3 and side == -1) else 0.0
        for k in range(x):
            angle = offset + 2 * np.pi * k / x
            atoms.append(("H", (radial * np.cos(angle), radial * np.sin(angle),
                                side * (half + CH * cosine))))
    return atoms


def bond_orders(atoms):
    """Bond orders of atom 0 and its valence from on-atom elements only."""
    mol = gto.M(atom=atoms, basis="sto-3g", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    values, vectors = np.linalg.eigh(mol.intor("int1e_ovlp"))
    root = (vectors * np.sqrt(values)) @ vectors.T
    P = root @ mf.make_rdm1() @ root
    slices = [slice(a[2], a[3]) for a in mol.aoslice_by_atom()]
    own = slices[0]
    orders = np.array([np.sum(P[own, other]**2) for other in slices[1:]])
    on_atom = 2 * np.trace(P[own, own]) - np.sum(P[own, own]**2)
    return orders, on_atom


print("Bond orders, RHF/STO-3G, Lowdin basis (dimensionless)")
print(f"Lengths: CH {CH} angstrom; NH and OH {XH} angstrom")
for label, symbol, count, length in [("CH4", "C", 4, CH), ("NH3", "N", 3, XH),
                                     ("H2O", "O", 2, XH)]:
    orders, on_atom = bond_orders(hydride(symbol, count, length))
    assert abs(orders.sum() - on_atom) < 1e-7
    assert abs(orders.sum() - count) < 0.15
    print(f"{label}: valence of {symbol} {orders.sum():.3f}, "
          f"one bond to H {orders[0]:.3f}")
for label, x in [("ethane", 3), ("ethene", 2), ("ethyne", 1)]:
    orders, on_atom = bond_orders(carbon_pair(x))
    share = orders[0] / orders.sum()
    assert abs(orders.sum() - on_atom) < 1e-7
    assert abs(orders.sum() - X_MAX) < 0.15
    assert abs(share - gamma[x]) < 0.03
    print(f"{label}: CC length {CC[x]} angstrom, CC order {orders[0]:.3f}, "
          f"C valence {orders.sum():.3f}, CC share {share:.3f}")

# ---------- bond orbitals coupled to d bands ----------
eps_a, half_width = -8.0, 3.5
centres = np.array([-3.0, -2.4, -1.8, -1.2, -0.6])


def density(energy, centre):
    inside = np.maximum(half_width**2 - (energy - centre)**2, 0)
    return 2 * np.sqrt(inside) / (np.pi * half_width**2)


def coupling_energy(mix, w, centre, n=30):
    """Exact energy change; mix has one row per bond orbital, one column
    per d channel. States above the Fermi energy are empty."""
    nodes, weights = np.polynomial.legendre.leggauss(n)
    levels, strengths = [], []
    for low, high in [(centre - half_width, 0), (0, centre + half_width)]:
        energy = (high - low) * nodes / 2 + (high + low) / 2
        levels.extend(energy)
        strengths.extend(density(energy, centre) * weights * (high - low) / 2)
    s, channels = mix.shape
    diagonal = np.r_[np.full(s, eps_a), np.tile(levels, channels)]
    H = np.diag(diagonal)
    block = np.sqrt(w) * np.kron(mix, np.sqrt(strengths)[None, :])
    H[:s, s:] = block
    H[s:, :s] = block.T
    return 2 * (np.minimum(np.linalg.eigvalsh(H), 0).sum()
                - np.minimum(diagonal, 0).sum())


rng = np.random.default_rng(4)
generic = rng.normal(size=(4, 5))
generic /= np.linalg.norm(generic, axis=1)[:, None]
orthogonal = np.linalg.qr(rng.normal(size=(5, 5)))[0]
w_weak, w_strong = 2e-4, 2.0

G = np.array([quad(lambda e: density(e, c) / (e - eps_a),
                   0, c + half_width)[0] for c in centres])
weak = np.array([[coupling_energy(generic[:4 - x], w_weak, c)
                  for c in centres] for x in range(4)])
second_order = np.array([-2 * (4 - x) * w_weak * G for x in range(4)])
weak_error = np.max(np.abs(weak / second_order - 1))
assert weak_error < 2e-3
weak_slopes = [np.polyfit(weak[0], weak[x], 1)[0] for x in range(4)]
assert np.allclose(weak_slopes, gamma, atol=2e-3)

E0 = np.array([-3.0, -2.5, -2.0, -1.0])
d_part = np.array([[coupling_energy(orthogonal[:4 - x], w_strong, c)
                    for c in centres] for x in range(4)])
total = E0[:, None] + d_part
fits = np.array([np.polyfit(total[0], total[x], 1) for x in range(4)])
xi = E0 - gamma * E0[0]
assert np.ptp(total[0]) > 0.05
assert np.allclose(fits[:, 0], gamma, atol=1e-7)
assert np.allclose(fits[:, 1], xi, atol=1e-6)
grid_change = max(abs(coupling_energy(np.ones((1, 1)), w_strong, c, 30)
                      - coupling_energy(np.ones((1, 1)), w_strong, c, 90))
                  for c in centres)
assert grid_change < 2e-3

print(f"Model: eps_a {eps_a} eV, d half-width {half_width} eV")
print(f"Squared coupling per valence: weak {w_weak} eV^2, "
      f"strong {w_strong} eV^2")
print("sp energies E0 (eV): " + ", ".join(
    f"{name} {e:.2f}" for name, e in zip(NAMES, E0)))
print("d centre (eV) | G (1/eV) | total energy of C, CH, CH2, CH3 (eV)")
for i, c in enumerate(centres):
    print(f"{c:5.1f} | {G[i]:.5f} | "
          + "  ".join(f"{e:.4f}" for e in total[:, i]))
print(f"Largest relative error of second order, weak: {weak_error:.1e}")
print(f"Largest band-grid change per valence, strong: {grid_change:.1e} eV")
for x in (1, 2, 3):
    print(f"{NAMES[x]}: gamma {gamma[x]:.2f}, weak fit {weak_slopes[x]:.4f}, "
          f"strong fit {fits[x, 0]:.4f}, intercept {fits[x, 1]:.4f} eV")
for x in (0, 3):
    span = np.ptp(total[x])
    print(f"Energy span of {NAMES[x]} over the series: {span:.4f} eV "
          f"= {span / HARTREE_EV:.5f} hartree")

# ---------- all bond orbitals share one empty d level ----------
gap = 8.0


def shared_energy(s, w, distance):
    H = np.zeros((s + 1, s + 1))
    H[s, s] = distance
    H[:s, s] = H[s, :s] = np.sqrt(w)
    return 2 * np.linalg.eigvalsh(H)[:s].sum()


def shared_slope(s, w):
    step = 1e-3
    change = [shared_energy(k, w, gap + step) - shared_energy(k, w, gap - step)
              for k in (s, X_MAX)]
    return change[0] / change[1]


print(f"Shared empty d level at distance {gap} eV: slopes CH, CH2, CH3")
for w in (0.01, 4.0, 1e6):
    slopes = np.array([shared_slope(s, w) for s in (3, 2, 1)])
    formula = [(1 - gap / np.sqrt(gap**2 + 4 * s * w))
               / (1 - gap / np.sqrt(gap**2 + 4 * X_MAX * w)) for s in (3, 2, 1)]
    assert np.allclose(slopes, formula, atol=1e-5)
    if w == 0.01:
        assert np.allclose(slopes, gamma[1:], atol=2e-3)
    if w == 1e6:
        assert np.all(slopes > 0.99)
    print(f"w {w:g} eV^2: " + ", ".join(f"{v:.4f}" for v in slopes))

# ---------- relaxation of the height above the surface ----------
decay_length = 0.5


def relaxed_energy(target, pull, stiffness, power):
    def energy(height):
        b = np.exp(-height / decay_length)
        return stiffness * (b - target)**2 / 2 - pull * b**power
    return minimize_scalar(energy, bounds=(-1, 5), method="bounded",
                           options={"xatol": 1e-10}).fun


def relaxed_slope(target, pull, stiffness, power):
    step = 0.01
    change = [relaxed_energy(t, pull + step, stiffness, power)
              - relaxed_energy(t, pull - step, stiffness, power)
              for t in (target, 1.0)]
    return change[0] / change[1]


pull, soft, stiff = 2.0, 10.0, 4000.0
print(f"Relaxation: pull F {pull} eV, stiffness K {soft} or {stiff} eV, "
      f"decay length {decay_length} angstrom")
for x in (1, 2, 3):
    soft_slope = relaxed_slope(gamma[x], pull, soft, 1)
    stiff_slope = relaxed_slope(gamma[x], pull, stiff, 1)
    square_slope = relaxed_slope(gamma[x], pull, stiff, 2)
    ratio = pull / soft
    assert abs(soft_slope - (gamma[x] + ratio) / (1 + ratio)) < 1e-5
    assert abs(stiff_slope - gamma[x]) < 1e-3
    assert abs(square_slope - gamma[x]**2) < 5e-3
    print(f"{NAMES[x]}: slope soft {soft_slope:.4f}, stiff {stiff_slope:.4f}, "
          f"stiff with p = 2 {square_slope:.4f}")

print("success")
```

Running it gives:

```
Bond orders, RHF/STO-3G, Lowdin basis (dimensionless)
Lengths: CH 1.1 angstrom; NH and OH 1.0 angstrom
CH4: valence of C 3.994, one bond to H 0.999
NH3: valence of N 2.965, one bond to H 0.988
H2O: valence of O 1.967, one bond to H 0.983
ethane: CC length 1.5 angstrom, CC order 1.027, C valence 3.997, CC share 0.257
ethene: CC length 1.3 angstrom, CC order 2.028, C valence 3.996, CC share 0.508
ethyne: CC length 1.2 angstrom, CC order 3.004, C valence 3.995, CC share 0.752
Model: eps_a -8.0 eV, d half-width 3.5 eV
Squared coupling per valence: weak 0.0002 eV^2, strong 2.0 eV^2
sp energies E0 (eV): C -3.00, CH -2.50, CH2 -2.00, CH3 -1.00
d centre (eV) | G (1/eV) | total energy of C, CH, CH2, CH3 (eV)
 -3.0 | 0.00387 | -3.0708  -2.5531  -2.0354  -1.0177
 -2.4 | 0.01193 | -3.2137  -2.6603  -2.1069  -1.0534
 -1.8 | 0.02164 | -3.3802  -2.7851  -2.1901  -1.0950
 -1.2 | 0.03210 | -3.5539  -2.9155  -2.2770  -1.1385
 -0.6 | 0.04277 | -3.7257  -3.0443  -2.3629  -1.1814
Largest relative error of second order, weak: 2.3e-05
Largest band-grid change per valence, strong: 1.0e-05 eV
CH: gamma 0.75, weak fit 0.7500, strong fit 0.7500, intercept -0.2500 eV
CH2: gamma 0.50, weak fit 0.5000, strong fit 0.5000, intercept -0.5000 eV
CH3: gamma 0.25, weak fit 0.2500, strong fit 0.2500, intercept -0.2500 eV
Energy span of C over the series: 0.6550 eV = 0.02407 hartree
Energy span of CH3 over the series: 0.1637 eV = 0.00602 hartree
Shared empty d level at distance 8.0 eV: slopes CH, CH2, CH3
w 0.01 eV^2: 0.7504, 0.5005, 0.2504
w 4 eV^2: 0.8333, 0.6265, 0.3604
w 1e+06 eV^2: 0.9997, 0.9992, 0.9980
Relaxation: pull F 2.0 eV, stiffness K 10.0 or 4000.0 eV, decay length 0.5 angstrom
CH: slope soft 0.7917, stiff 0.7501, stiff with p = 2 0.5625
CH2: slope soft 0.5833, stiff 0.5002, stiff with p = 2 0.2500
CH3: slope soft 0.3750, stiff 0.2504, stiff with p = 2 0.0625
success
```
